Diffusion of a Defect Captured Reversibly by Dilute Immobile Traps

**A case that can be seen through**

Let a single defect wander through a crystal with diffusivity D, and let it now and then be held at rest by a trap. While it is free, its mean square displacement along x grows by 2D per unit time; while it is held, it does not grow. Suppose the defect is free half of the time. Over a long time t it has diffused for a time t/2, so

⟨x²⟩ = 2D(t/2) = 2(D/2)t.

The diffusivity is halved. For a general free fraction f it becomes fD. If the ratio of bound to free time is KT, where T is the concentration of traps and K measures how strongly they hold, then f = 1/(1 + KT).

With many defects, some traps are already occupied. One must then ask which traps count, and whether following one defect is the same as watching an excess of defects spread.

**Setting and assumptions**

Let c be the concentration of free defects, b that of bound defects and C = c + b their sum. Traps have total concentration T, of which T_f = T − b are empty; these are the available traps. The assumptions are as follows.

(A1) Traps and bound defects do not migrate, and a trap holds at most one defect.

(A2) Trap sites are a small fraction of all sites, so the free diffusivity D is that of the trap-free crystal. Defects are dilute too.

(A3) Capture occurs at the rate k_f c T_f per volume and release at the rate k_r b. This is a mean-field law: it ignores correlations between one capture and the next.

(A4) Exchange between free and bound states is fast compared with diffusion over the length observed. Lemma 3 makes this quantitative for a labelled profile; for a small net excess the same result holds with r replaced by k_r + k_f c (Remark 1).

The balance equations are

∂c/∂t = D∇²c − k_f c T_f + k_r b,
∂b/∂t = k_f c T_f − k_r b.

Their sum is ∂C/∂t = D∇²c. Exchange cancels, and the flux is carried by free defects: J = −D∇c. In equilibrium capture balances release, which defines the association constant

K = b/(c T_f) = k_f/k_r.

**Theorem.** Under (A1) to (A4):

(a) In a uniform equilibrium, a followed (labelled) defect has the long-time diffusivity

D_lab = D/(1 + K T_f).

(b) With uniform traps, a small net excess of neutral defects on a uniform background spreads with

D_chem = D/(1 + K T_f²/T).

(c) If T varies in space and few traps are filled (Kc ≪ 1), the flux of neutral defects is

J = −D∇[C/(1 + KT)].

The rule "divide by one plus K times the available traps" is thus statement (a). It also describes a net excess when Kc ≪ 1, for then T_f ≈ T and (a) and (b) agree.

**Lemma 1 (association constant).** If each trap offers z equivalent sites with binding energy E_b > 0, and the crystal has N defect sites per volume, then

K = z exp(E_b/k_BT)/N,

where k_BT is the thermal energy. Vibrational entropy is taken to be the same on both kinds of site.

*Proof.* Place n defects on M traps and S ordinary sites, with m of them bound. Write C(p, j) for the number of ways to choose j objects out of p. The statistical weight is

W(m) = C(M, m) [z exp(E_b/k_BT)]^m C(S, n − m).

From C(M, m+1)/C(M, m) = (M − m)/(m + 1) and C(S, n−m−1)/C(S, n−m) = (n − m)/(S − n + m + 1),

W(m+1)/W(m) = z exp(E_b/k_BT) (M − m)(n − m)/[(m + 1)(S − n + m + 1)].

This ratio falls as m grows, so W has a single maximum, where the ratio passes through 1. In a large system the relative width of the peak is negligible, and the maximum gives the mean. Dropping 1 beside m, and n − m beside S because free defects are dilute,

m/[(M − m)(n − m)] = z exp(E_b/k_BT)/S.

Divide m, M − m, n − m and S by the volume. They become b, T_f, c and, since trap sites are few, N. ∎

An explicit sum over m for 2000 traps and 1000 defects, with the parameters of the example below, gives a bound fraction of 0.4871; the law gives 0.4867.

**Lemma 2 (displacement of a followed defect).** Put k = k_f T_f, r = k_r and f = r/(k + r). If the defect is free at time zero with probability p₀, then

⟨x²⟩ = 2Df t + 2D(p₀ − f)[1 − exp(−(k+r)t)]/(k + r).

*Proof.* The total concentrations are uniform and steady, so T_f is a constant, and the probability densities u (free) and v (bound) of the followed defect obey linear equations:

∂u/∂t = D ∂²u/∂x² − ku + rv,
∂v/∂t = ku − rv.

Let p(t) = ∫u dx. Integrating the first equation, with ∫v dx = 1 − p, gives

dp/dt = −kp + r(1 − p) = r − (k + r)p,

with the solution p = f + (p₀ − f) exp(−(k+r)t). Next add the two equations, multiply by x² and integrate. Two integrations by parts, with vanishing boundary terms, turn ∫x² ∂²u/∂x² dx into 2∫u dx, so

d⟨x²⟩/dt = 2Dp(t).

Integrating from 0 to t gives the lemma. ∎

*Proof of (a).* At long times the first term dominates, and D_lab = fD. Dividing numerator and denominator of f by r,

f = 1/(1 + k/r) = 1/(1 + k_f T_f/k_r) = 1/(1 + K T_f). ∎

If the defect is picked at random from the equilibrium population, p₀ = f and the second term vanishes. Within (A3) the mean square displacement is then 2D_lab t at every time, however slow the exchange. If it starts free, p₀ − f = k/(k + r), and it gains an extra 2Dk/(k + r)² before its first captures have averaged out. Slow exchange therefore shows itself in the starting condition and in the shape of the distribution.

**Lemma 3 (what "fast" means).** A labelled profile of wavenumber q decays at long times at the rate

s ≈ D_lab q² [1 − kDq²/(k + r)²],

provided Dq² ≪ k + r.

*Proof.* Insert u = U exp(iqx − st) and v = V exp(iqx − st), and write X = Dq². The second equation gives −sV = kU − rV, so V = kU/(r − s). The first becomes

s = X + k − rk/(r − s).

Multiplying by r − s and collecting terms, in which rk cancels,

s² − (k + r + X)s + rX = 0.

Let Σ = k + r. The smaller root satisfies s = (rX + s²)/(Σ + X). To first order in X, s = rX/Σ. Using this in s² and expanding 1/(Σ + X) to second order in X,

s ≈ rX/Σ − rX²/Σ² + r²X²/Σ³ = (rX/Σ)[1 − X/Σ + rX/Σ²].

Since −1/Σ + r/Σ² = −k/Σ², and r/Σ = f, the result follows. ∎

The opposite limit, X ≫ k + r, shows what is lost. The roots have sum Σ + X ≈ X and product rX, so they are close to X and r. Free defects spread out with their own diffusivity D, and bound ones stay where they are until they are released at the rate r. No single effective diffusivity describes this.

**Proof of (b)**

Fast exchange keeps b = Kc(T − b) at each point. Solving for b,

b = KTc/(1 + Kc),  T_f = T − b = T/(1 + Kc).

Differentiate C = c + b at fixed T:

dC/dc = 1 + [KT(1 + Kc) − KTc·K]/(1 + Kc)² = 1 + KT/(1 + Kc)² = 1 + K T_f²/T.

Now ∇c = ∇C/(dC/dc), so ∂C/∂t = D∇²c becomes ∂C/∂t = ∇·[D_chem ∇C], with D_chem = D/(dC/dc). For a small excess the coefficient may be evaluated at the background. ∎

**Remark 1 (why two diffusivities).** D_lab/D = c/C is the fraction of all defects that are free. D_chem/D = dc/dC is the fraction of *added* defects that stay free. Added defects find fewer empty traps than the earlier ones did, so more of them stay free and D_chem ≥ D_lab.

The kinetics say the same. For small changes δc and δb, the net capture rate changes by

k_f T_f δc − (k_r + k_f c)δb.

The labelled problem has k_r in place of k_r + k_f c. The extra term arises because each additional bound defect blocks a trap, which reduces further capture just as a faster release would. Replacing r by k_r(1 + Kc) in f gives 1/[1 + K T_f/(1 + Kc)], and since 1/(1 + Kc) = T_f/T this is D_chem/D again.

The difference can be large. The nonlinear balance equations were integrated numerically for KT = 3 and Kc = 1.5, where T_f/T = 1/2.5 = 0.4. With the total uniform and two labels exchanged, the decay rate gave 0.4539 D; the law gives 1/(1 + 3 × 0.4) = 0.4545. A net excess gave 0.6747 D; the law gives 1/(1 + 3 × 0.16) = 0.6757.

**Proof of (c)**

For Kc ≪ 1, b = KTc and C = c(1 + KT). Hence c = C/(1 + KT), and J = −D∇c is the statement. ∎

**Remark 2 (traps that vary in space).** Carrying out the derivative,

J = −[D/(1 + KT)]∇C + DCK∇T/(1 + KT)².

The first term is Fick's law with the reduced diffusivity. The second drives defects towards regions with more traps. At rest J = 0 means uniform c, not uniform C, and therefore C ∝ 1 + KT. Using the first term alone would wrongly predict a uniform total. If defects and traps are charged, the drift in the electric field must be added, and the distribution at rest is a different one.

As a numerical test, KT was made to rise linearly across a closed box from 0.6 to 6, and the total concentration, low enough for Kc ≪ 1, was uniform at the start. After relaxation, the totals in the last and first of 24 grid cells stood in the ratio 4.019; the ratio of 1 + KT at the centres of those cells is 4.022.

**Remark 3 (strong binding).** Let D follow an Arrhenius law with migration energy E_m. If KT_f ≪ 1, trapping is negligible and D_lab has the activation energy E_m. The strong-binding limit depends on how C compares with T, both held fixed:

- For C < T, nearly all defects are bound and T_f → T − C. Then D_lab ≈ D/[K(T − C)], with activation energy E_m + E_b.
- For C = T, each free defect leaves one trap empty, so T_f = c and Kc² = b ≈ T. Then c ≈ (T/K)^½ and D_lab ≈ D/(KT)^½, with activation energy E_m + E_b/2.
- For C > T, the traps fill up and c → C − T. Then D_lab → D(1 − T/C), with activation energy E_m.

A measured activation energy is therefore not by itself a migration energy.

**Remark 4 (dilute traps and capture barriers).** K depends on equilibrium occupation, not on the barrier for entering a trap. A barrier that slows entry and exit equally changes how fast equilibrium is reached. It also alters the hops into and out of the trap, but these are a small share of all hops.

This was tested on the oxygen sublattice of a perovskite, with one vacancy, one six-site trap per periodic block and a Boltzmann factor exp(E_b/k_BT) = 1056.5. The long-wave decay rate came from diagonalizing the matrix of hop rates. For blocks of 5³ cells it gave D_lab/D = 0.0567 against 0.0559 from the law, a difference of 1.5 %. For 10³ cells it gave 0.3220 against 0.3212, a difference of 0.24 %. These differences are of the order of the trap-site fractions, 1.6 % and 0.2 % of all sites. Most of each comes from the hops among the six trap sites, which run at the free rate and make the trap a shortcut: with those hops slowed to the escape rate, the differences fall to 0.09 % and 0.06 %.

Making all hops between trap and surroundings ten times slower, in both directions, left 0.3205 in the larger block. The equilibration rate, in units of the free hop rate to one neighbour, fell from 0.00736 to 0.00111.

The larger block, with the original hops, also tests Lemma 3 beyond its first-order form. At a wavenumber of 0.5 divided by the block length, the decay was 14.0 % slower than the lattice's own long-wave diffusivity times q² (13.8 % if D_lab is taken from the law); the smaller root of the quadratic gives 14.1 %.

These lattice results concern a single vacancy. With partly filled traps, a defect that has just left a trap leaves it empty behind itself and is more likely to return. The size of this effect was not tested on the lattice.

**Example: oxygen vacancies in SrTiO₃**

Take strontium titanate at 500 K, where k_BT = 0.04309 eV. A trivalent acceptor on a titanium site carries one negative charge relative to the perfect crystal, and an oxygen vacancy carries two positive ones. The vacancy can bind on any of the six oxygen sites around the acceptor. The inputs are rough typical values: cell edge a = 0.39 nm, migration energy 0.60 eV, binding energy 0.30 eV, attempt frequency 10¹³ s⁻¹ and T = 10¹⁹ cm⁻³. If electrons and holes are negligible, neutrality requires C = T/2 = 5 × 10¹⁸ cm⁻³. Low filling cannot be assumed.

*Association constant.* Three oxygen sites per cell give N = 3/a³ = 5.057 × 10²² cm⁻³, so

K = 6 × 1056.5/(5.057 × 10²² cm⁻³) = 1.253 × 10⁻¹⁹ cm³.

*Free and bound vacancies.* Multiplying C = c + KTc/(1 + Kc) by 1 + Kc and collecting terms,

Kc² + [1 + K(T − C)]c − C = 0.

Multiply by K and put y = Kc. With KT = 1.2534 and KC = 0.6267, this is y² + 1.6267y − 0.6267 = 0. The positive root is

y = [−1.6267 + (1.6267² + 4 × 0.6267)^½]/2 = 0.3217.

Hence c = 2.57 × 10¹⁸ cm⁻³, b = 2.43 × 10¹⁸ cm⁻³ and T_f = 7.57 × 10¹⁸ cm⁻³.

*Free diffusivity.* A vacancy has eight neighbours at distance a/√2 and hops to each at the rate

w = 10¹³ s⁻¹ × exp(−0.60/0.04309) = 8.96 × 10⁶ s⁻¹.

Each site is a centre of inversion for its neighbours, so successive steps are uncorrelated, and ⟨R²⟩ = 8wt × a²/2 = 6Dt. Therefore D = (2/3)wa² = 9.085 × 10⁻⁹ cm²/s.

*Result.* With KT_f = 0.9484,

D_lab = D/1.9484 = 0.513 D = 4.7 × 10⁻⁹ cm²/s = 0.47 nm²/µs.

Counting all traps instead of the empty ones would give 0.444 D, which is 14 % too low. Neutral defects with the same K and filling would have D_chem = 0.582 D. That number does not apply to a net gradient of these vacancies: they are charged, and such a gradient sets up an electric field. With a relative permittivity of 200, again a rough value, the free vacancies alone give a screening length of about 7 nm, and changes in trap occupation shorten it to about 5 nm, so over a 100 nm film the field cannot be ignored.

D_lab does enter the ionic conductivity. A free vacancy of charge 2e has mobility 2eD/k_BT, so, in a weak field and neglecting correlations between carriers, the steady conductivity is 4e²cD/k_BT = 4e²CD_lab/k_BT.

**What the example leaves out**

*Finite exchange rate.* The lattice equilibration rate for 10³ cells gives k_f = 2.65 × 10⁻¹⁵ cm³/s. Hence k = 2.01 × 10⁴ s⁻¹ and r = 2.12 × 10⁴ s⁻¹. These values depend on the block size: k_f is 2.56 × 10⁻¹⁵ cm³/s for 13³ cells, close to the density of empty traps in the example, and falls to about 2.25 × 10⁻¹⁵ cm³/s for isolated traps, 15 % below the value used here. Take a film of thickness L = 100 nm with closed surfaces, and let it be uniform throughout. Its slowest labelled profile has q = π/L and Dq² = 897 s⁻¹. By Lemma 3 its decay is slowed by 1.1 % (1.25 % with the k_f of isolated traps), and it relaxes in about 2.2 ms. Exchange is fast enough here, provided a vacancy enters the trap at the free hop rate, as in the lattice model. The correction is inversely proportional to k_f: with the ten times slower hops of Remark 4 it would be about 7 %. In a much thinner film exchange would not be fast enough either, since the correction grows as 1/L² as long as it is small.

*Binding energy.* At fixed T and C, lowering E_b by 0.05 eV raises D_lab/D from 0.51 to 0.74; raising it by 0.05 eV lowers the ratio to 0.28. Either way the ratio moves by about 45 %, the largest effect on it estimated here. An equal change of the migration energy would leave the ratio alone but change D, and with it D_lab, by a factor exp(0.05/0.04309) ≈ 3.2.

*Two vacancies at one acceptor.* If a second vacancy were bound as strongly as the first, with no repulsion between them, the ratio would be 0.46. Coulomb repulsion with a relative permittivity of 200 brings it back to about 0.51. A bulk permittivity is a crude description at such short distances.

*Long-range forces.* In the Debye–Hückel approximation, screening by the free vacancies alone lowers K by about 5 %. To see what this does to c at fixed C and T, differentiate C = c + KTc/(1 + Kc):

0 = (dC/dc) dc + [Tc/(1 + Kc)²] dK.

Since KT/(1 + Kc)² = dC/dc − 1, this gives d ln c/d ln K = −(1 − D_chem/D) = −0.42, and D_lab rises by about 2 %. Changes in trap occupation add to the screening: the inverse square of the screening length is multiplied by dC/dc = 1/0.582, so K falls by about 6 % and D_lab rises by about 2.7 %. The charged traps also create a random potential, whose energy in units of k_BT has a variance of about 0.05 or less. Its effect on the diffusivity was not calculated.

**The real material**

The chosen acceptor concentration, about 0.06 % of the titanium sites, is that of a lightly doped crystal. One assumption that can fail is C = T/2. When a crystal takes up oxygen, holes replace vacancies in balancing the acceptors, and C falls below T/2. At fixed T and K the ratio D_lab/D then drops from 0.51 towards its empty-trap limit of 0.44, a change of at most 14 %. Strong reduction does the opposite: electrons appear, C exceeds T/2 and, at fixed T and K, the ratio rises. Acceptors such as iron can also change their charge, and with it the binding. Near surfaces and electrodes, charge layers break the uniformity that part (a) requires; in a film of 100 nm they can take up a large part of the thickness. The factor of about one half thus holds for the uniform interior of a crystal with these parameters, and the largest uncertainty estimated for it comes from the binding energy.

Table of computed values

```
INPUTS (rough typical values for SrTiO3)
temperature 500 K, kT = 0.04309 eV
cubic cell 0.39 nm, film 100 nm
migration 0.60 eV, binding 0.30 eV
attempt frequency 1.0e+13 1/s
relative permittivity 200
acceptor traps T = 1.00e+19 cm^-3
all vacancies C = 5.00e+18 cm^-3
EXAMPLE
oxygen sites N = 5.057e+22 cm^-3
exp(binding/kT) = 1056.5
association constant K = 1.253e-19 cm^3
free vacancies c = 2.566e+18 cm^-3
bound vacancies b = 2.434e+18 cm^-3
empty traps T_f = 7.566e+18 cm^-3
K*T_f = 0.9484, K*T = 1.2534, K*c = 0.3217
free hop rate to one neighbour = 8.959e+06 1/s
free diffusivity D = 9.085e-09 cm^2/s
D_lab/D = 0.5133
D_lab = 4.663e-09 cm^2/s
      = 0.466 nm^2/us
factor if all traps are counted = 0.4438
factor for a neutral net excess = 0.5822
NEGLECTED EFFECTS
capture coefficient k_f = 2.654e-15 cm^3/s
capture radius k_f/(4 pi D) = 0.232 nm
capture rate k = 2.008e+04 1/s, release r = 2.117e+04 1/s
film: D q^2 = 8.966e+02 1/s
film: slowing, first order 0.01058, exact 0.01058
film: relaxation time = 2.173 ms
D_lab/D, double filling, no repulsion = 0.4597
D_lab/D, double filling, repulsion = 0.5063
D_lab/D, binding 0.05 eV weaker = 0.7448
D_lab/D, binding 0.05 eV stronger = 0.2808
screening length = 6.81 nm
K multiplied by ionic screening = 0.9521
variance of random potential/kT = 0.0478
trap-site fraction = 0.00119
TESTS
lattice 5^3 cells: D ratio 0.05669, law 0.05585
lattice 10^3 cells: D ratio 0.32199, law 0.32123
same, capture hops 10 times slower: 0.32036
exchange rate/hop rate: 0.00736, slower hops 0.00111
slowing at q*length 0.5: lattice 0.1402, two-state 0.1409
K*T = 3.0, K*c = 1.5 in the next two
labelled: simulated 0.4539, law 0.4545
net excess: simulated 0.6747, law 0.6757
uneven traps, end ratio of C: 4.0194, law 4.0219
bound fraction: counted 0.48707, mass action 0.48675
```
